# Radiative lifetime of thermal free excitons in a quantum well

## Definitions and conventions

An exciton in a quantum well moves freely in the plane with wavevector $\mathbf K$ and total mass $M$. The algebra is in atomic units in their Gaussian form: $\hbar=m_e=e=1$, and the speed of light is $c=137.04$. The exciton energy is

$$E(K)=E_X+E_K,\qquad E_K=\frac{K^2}{2M}. \tag{1}$$

The well lies in a uniform, non-dispersive medium of refractive index $n$. Its thickness is small compared with the wavelength of the light in the medium. We define

$$k_0=\frac{nE_X}{c},\qquad E_1=\frac{k_0^2}{2M},\qquad x=\frac{E_1}{kT}. \tag{2}$$

Here $k_0$ is the wavenumber of the emitted light, $E_1$ the kinetic energy of an exciton with $K=k_0$, and $k$ without an index is Boltzmann's constant. Since $E_1\ll E_X$, the photon energy is taken as $E_X$ for every exciton that emits.

Each $\mathbf K$ is taken to have $g$ internal states of equal energy. Two are bright, with dipoles in the plane: T, perpendicular to $\mathbf K$, and L, parallel to it. The others are dark. For the heavy-hole exciton $g=4$. All rates below are decay rates of population, not of amplitude.

The ideal well has no disorder, so $\mathbf K$ is a good quantum number. The excitons are dilute enough for Boltzmann statistics, all are in the 1s state, none are ionised, and scattering restores thermal equilibrium much faster than emission disturbs it. Under these assumptions the lifetime for $kT\gg E_1$ is linear in temperature, apart from a small constant.

## The dipole of a delocalised exciton

An exciton is a superposition of electron–hole pairs with relative wavevectors $\mathbf k$ and amplitudes $\varphi_{\mathbf k}$, where $\sum|\varphi_{\mathbf k}|^2=1$. In a well of area $S$ its relative wavefunction is

$$\varphi(\boldsymbol\rho)=\frac1{\sqrt S}\sum_{\mathbf k}\varphi_{\mathbf k}e^{i\mathbf k\cdot\boldsymbol\rho}. \tag{3}$$

Near the band edge every pair has nearly the same interband dipole $d$, defined here for one linearly polarised bright state. The electron and hole envelopes across the well are taken to overlap fully. The pair dipoles then add in amplitude, and (3) at $\boldsymbol\rho=0$ gives

$$d\sum_{\mathbf k}\varphi_{\mathbf k}=\sqrt S\,d\,\varphi(0)\equiv\sqrt S\,D. \tag{4}$$

For $\varphi=Ne^{-\rho/a}$, normalisation requires $1=2\pi N^2\int_0^\infty\rho e^{-2\rho/a}d\rho=\pi N^2a^2/2$. Hence

$$D^2=d^2|\varphi(0)|^2=\frac{2d^2}{\pi a^2}. \tag{5}$$

The factor $\sqrt S$ in (4) expresses coherence over the whole plane. It will cancel the $1/S$ of the photon normalisation and leave a rate independent of the sample area.

## Which excitons emit, and how fast

The well is invariant under translations in its plane, so the photon takes over the in-plane wavevector $\mathbf K$. Its total wavenumber is $k_0$, and its component along the normal obeys

$$k_z^2=k_0^2-K^2. \tag{6}$$

For $K>k_0$ this component is imaginary: the field decays away from the well and carries no power. The disc $K<k_0$ is the light cone at energy $E_X$.

For $K<k_0$ we use the golden rule. A photon mode of frequency $\omega$ in volume $V=SL_z$ has the field operator

$$\mathbf E=i\sqrt{\frac{2\pi\omega}{n^2V}}\;\mathbf e\left(b\,e^{i\mathbf q\cdot\mathbf r}-b^\dagger e^{-i\mathbf q\cdot\mathbf r}\right). \tag{7}$$

The prefactor is fixed by the zero-point energy. The vacuum average of $E^2$ is $2\pi\omega/(n^2V)$, so the electric energy $n^2\langle E^2\rangle V/8\pi$ is $\omega/4$, half of $\omega/2$. With the coupling $-\mathbf d\cdot\mathbf E$ and (4), the squared matrix element for a dipole along the unit vector $\mathbf u$ is

$$|W|^2=\frac{2\pi\omega}{n^2SL_z}\,S D^2(\mathbf e\cdot\mathbf u)^2 . \tag{8}$$

The in-plane part of $\mathbf q$ is fixed, so only $q_z$ is summed, with $\sum_{q_z}\to(L_z/2\pi)\int dq_z$:

$$\Gamma=2\pi\,\frac{L_z}{2\pi}\int dq_z\,\frac{2\pi\omega D^2}{n^2L_z}\sum_{\mathbf e}(\mathbf e\cdot\mathbf u)^2\,\delta\!\left(E_X-\frac{cq}{n}\right). \tag{9}$$

The delta function has two roots, $q_z=\pm k_z$, for emission to the two sides. At each root $|d\omega/dq_z|=(c/n)(k_z/k_0)$, so the integral of the delta function is $2(n/c)(k_0/k_z)$. The two polarisations $\mathbf e$ are perpendicular to $\mathbf q$, hence

$$\sum_{\mathbf e}(\mathbf e\cdot\mathbf u)^2=1-\frac{(\mathbf q\cdot\mathbf u)^2}{q^2}=\begin{cases}1&\text{(T)}\\ 1-K^2/k_0^2=k_z^2/k_0^2&\text{(L)}.\end{cases} \tag{10}$$

Insertion in (9) gives

$$\Gamma_T=\Gamma_0\frac{k_0}{k_z},\qquad \Gamma_L=\Gamma_0\frac{k_z}{k_0},\qquad \Gamma_0=\frac1{\tau_0}=\frac{4\pi E_XD^2}{nc}. \tag{11}$$

Classical electrodynamics gives the same rates. Let the polarisation wave hold $\nu$ quanta per unit area, so that its energy is $\nu\omega$ with $\omega=E_X$. A coherent oscillator with transition dipole $D$ then has polarisation amplitude $2D\sqrt\nu$ and sheet current $J=2\omega D\sqrt\nu$.

For T, the magnetic field parallel to the sheet jumps by $4\pi J/c$. It has magnitude $ck_z|E|/\omega$ and opposite signs on the two sides, so $|E|=2\pi\omega J/(c^2k_z)$. The power per area is $J|E|/2$; divided by $\nu\omega$ it gives $4\pi\omega^2D^2/(c^2k_z)$, which is $\Gamma_T$.

For L, the jump gives $|H|=2\pi J/c$ on each side, and the field along the current is $|E|=ck_z|H|/(\omega n^2)$. The same division gives $4\pi k_zD^2/n^2$, which is $\Gamma_L$.

## The thermal mean rate

Let $N$ be the total exciton number. If refill from the other states is fast, the fraction in each state keeps its thermal value and $dN/dt=-\langle\Gamma\rangle N$. The lifetime is therefore $\tau=1/\langle\Gamma\rangle$, the inverse of the mean rate and not the mean of the inverse rates. With the two-dimensional density of states,

$$\langle\Gamma\rangle=\frac{\displaystyle\int_0^{k_0}\frac{K\,dK}{2\pi}\,(\Gamma_T+\Gamma_L)\,e^{-K^2/2MkT}}{\displaystyle g\int_0^\infty\frac{K\,dK}{2\pi}\,e^{-K^2/2MkT}}. \tag{12}$$

The denominator is $gMkT/2\pi$. In the numerator put $s=k_z/k_0$, so that $K^2=k_0^2(1-s^2)$ and $K\,dK=-k_0^2s\,ds$; the minus sign reverses the limits. Since $k_0^2/(MkT)=2x$,

$$\langle\Gamma\rangle=\frac{2x\Gamma_0}{g}\int_0^1(1+s^2)\,e^{-x(1-s^2)}ds. \tag{13}$$

The factor $s$ from the measure has removed the divergence of $\Gamma_T\propto1/s$ at the cone edge.

The integral can be done in closed form. Let $F(r)=e^{-r^2}\int_0^re^{t^2}dt$ be Dawson's function. With $t=\sqrt x\,s$,

$$I_0=\int_0^1e^{-x(1-s^2)}ds=\frac{F(\sqrt x)}{\sqrt x}. \tag{14}$$

For the $s^2$ term, $s\,e^{xs^2}$ is the derivative of $e^{xs^2}/2x$. Integration by parts gives

$$\int_0^1s^2e^{-x(1-s^2)}ds=\frac{1-I_0}{2x}. \tag{15}$$

Therefore

$$\langle\Gamma\rangle=\frac{\Gamma_0}{g}\left[1+(2x-1)\frac{F(\sqrt x)}{\sqrt x}\right]. \tag{16}$$

### High temperature

For $x\ll1$ expand the exponential in (13) as $1-x(1-s^2)$. The integrals needed are $\int_0^1(1+s^2)ds=4/3$ and $\int_0^1(1-s^4)ds=4/5$. Thus

$$\langle\Gamma\rangle=\frac{8x\Gamma_0}{3g}\left(1-\frac{3x}{5}+O(x^2)\right), \tag{17}$$

and, on inversion,

$$\tau=\frac{3g}{8}\,\tau_0\left(\frac{kT}{E_1}+\frac35+O(x)\right). \tag{18}$$

This is the linear law. Its parts can be read separately. The share of excitons inside the cone is $1-e^{-x}\approx x$, and a fraction $2/g$ of these are bright. At small $x$ the cone is evenly filled, with weight $s\,ds$: the T rate then averages to $2\Gamma_0$ and the L rate to $2\Gamma_0/3$, with common mean $4\Gamma_0/3$. The product of the three factors is the leading term of (17).

The light cone alone does not fix the power of $T$. In a wire the emitting share at high temperature is

$$\frac{\int_{-k_0}^{k_0}dK\,e^{-K^2/2MkT}}{\int_{-\infty}^{\infty}dK\,e^{-K^2/2MkT}}\approx\frac{2k_0}{\sqrt{2\pi MkT}}\propto T^{-1/2}. \tag{19}$$

The linear law needs both the cone and the constant density of states in two dimensions. Conversely, if every exciton emitted at one common rate whatever its $K$, the mean rate would not depend on temperature at all. Sums over discrete wavevectors, compared at $x=0.001$ and $x=0.0005$, give powers of $T$ of $-0.9996$ for the share in the well and $-0.4998$ in the wire, close to the limits $-1$ and $-1/2$ for small $x$.

### Low temperature

For $x\gg1$ the weight in (13) gathers at $s=1$, where $1+s^2\to2$ and $1-s^2\to2(1-s)$. The integral tends to $2/(2x)$, so

$$\langle\Gamma\rangle\to\frac{2\Gamma_0}{g},\qquad \tau\to\frac{g\tau_0}{2}. \tag{20}$$

All excitons are now inside the cone, and further cooling does not shorten the lifetime. By (16) it has already passed a shallow minimum, about 3% below this limit, near $x=3.5$. This is a formal limit of the model: Boltzmann statistics and equal population of bright and dark states both fail at low enough temperature.

## A worked example

The parameters are round values in the regime of a GaAs/AlGaAs well 10 nm wide: $E_X=1.55$ eV, $n=3.6$, $M=0.25\,m_e$, $d=0.6$ nm (times the electron charge), $a=12$ nm and $g=4$. From (5), where the units of length cancel,

$$D^2=\frac{2(0.6)^2}{\pi(12)^2}=1.59\times10^{-3}. \tag{21}$$

Equation (11) then gives

$$\hbar\Gamma_0=\frac{4\pi(1.55\ \text{eV})(1.59\times10^{-3})}{3.6\times137.04}=6.28\times10^{-5}\ \text{eV}, \tag{22}$$

or $\tau_0=10.5$ ps. The cone radius is $k_0=0.0283$ nm$^{-1}$, and $E_1=1.22\times10^{-4}$ eV, which corresponds to 1.41 K. The slope of (18) is

$$\frac{3g}{8}\,\frac{\tau_0}{E_1/k}=1.5\times\frac{10.475\ \text{ps}}{1.414\ \text{K}}\approx11.1\ \text{ps/K}. \tag{23}$$

| $T$ (K) | share in cone | $\tau$ from (16) (ps) | slope $\times T$ (ps) |
|---|---|---|---|
| 5 | 0.246 | 66 | 56 |
| 10 | 0.132 | 121 | 111 |
| 20 | 0.068 | 232 | 222 |
| 30 | 0.046 | 343 | 333 |

The nearly constant gap of about 10 ps between the last two columns is the constant in (18), equivalent to a temperature shift of $0.6\times1.41=0.85$ K. At 20 K the lifetime is 0.23 ns, and the local power $d\ln\tau/d\ln T$ is 0.96. A sum over the discrete states of a finite square sample, made at 5, 20 and 80 K, differs from (16) by at most $1.1\times10^{-4}$ of the rate for the sample used. The figure depends on how close individual states lie to the cone edge, where $\Gamma_T$ is large; other sizes and boundary offsets give deviations up to about $2\times10^{-3}$.

## When refill is not fast

Emission drains just those states on which the rate depends. Suppose scattering drives each state $i$ towards its thermal fraction $f_i$ at a common rate $\gamma$:

$$\dot N_i=-(\Gamma_i+\gamma)N_i+\gamma f_iN. \tag{24}$$

A solution decaying as $e^{-\lambda t}$ has $N_i=\gamma f_iN/(\gamma+\Gamma_i-\lambda)$. Summing (24) over $i$ cancels the refill terms and leaves $\lambda N=\sum_i\Gamma_iN_i$, hence

$$\lambda=\sum_i f_i\,\frac{\gamma\,\Gamma_i}{\gamma+\Gamma_i-\lambda}. \tag{25}$$

For $\gamma\to\infty$ this is the thermal mean rate. For $x\ll1$ few excitons are in the cone, the slowest $\lambda$ is much smaller than $\gamma$, and it can be dropped on the right. With $r=\gamma/\Gamma_0$ and the weights of (13) at leading order,

$$\lambda\approx\frac{2x\Gamma_0}{g}\int_0^1\left[\frac{rs}{1+rs}+\frac{rs^2}{r+s}\right]ds. \tag{26}$$

The integral is 4/3 for large $r$ and tends to $r$ for small $r$. In the second case $\lambda\approx(2/g)x\gamma$: the lifetime is set by the supply of excitons to the bright part of the cone. At fixed $\gamma$ the lifetime is still proportional to $T$, but with a larger slope. If $\gamma$ rises with temperature, the lifetime grows more slowly than linearly; where refill is the bottleneck and $\gamma$ rises faster than $T$, it can even fall on warming.

Take a rough refill width $\hbar\gamma=1.0\times10^{-4}$ eV at 20 K, so that $r=1.59$. The integral in (26) is then

$$1-\frac{\ln(1+r)}{r}+r\left[\frac12-r+r^2\ln\frac{1+r}{r}\right]\approx0.63, \tag{27}$$

and the lifetime is longer than the thermal value by $1.33/0.63\approx2.1$. Diagonalising (24), without the approximations in (26), gives a factor 2.09. The 232 ps of the table becomes about 480 ps. In this example fast thermalisation is thus a poor assumption. The model also lets dark states refill bright ones at the rate $\gamma$, which requires equally fast spin relaxation.

## Broadening and the edge of the cone

Scattering also broadens the exciton line, here to a width comparable with $E_1$. This does not by itself destroy the linear law. Let each state have the spectral shape $A(\omega-E_K)$, the same for all $K$, with $\omega$ measured from $E_X$. Its thermal weight is

$$\int d\omega\,A(\omega-E_K)e^{-\omega/kT}=e^{-E_K/kT}\int d\epsilon\,A(\epsilon)e^{-\epsilon/kT}. \tag{28}$$

The last integral, which must converge, is a common factor of the numerator and denominator of (12) and cancels. What remains is the slight dependence of $k_0$ and $\Gamma_0$ on the emitted energy. For a Gaussian of standard deviation $\sigma=1.0\times10^{-4}$ eV at 20 K, a calculation with the emitted energy in place of $E_X$ gives a rate above (16) by a fraction $2.2\times10^{-4}$. Without broadening the fraction would be slightly larger, $2.3\times10^{-4}$: the excess comes from the kinetic energy $E_K$, which (16) neglects in the photon energy. The Gaussian itself shifts the mean emitted energy by only $-\sigma^2/kT=-5.8\times10^{-6}$ eV. Since $k_0^2\Gamma_0$ varies as the cube of the photon energy, this lowers the rate by a fraction of about $10^{-5}$.

At the cone edge the golden rule fails for T excitons, because $\Gamma_T$ diverges. An energy shift of $\Gamma_T/2=\Gamma_0/2s$ changes $k_z^2/k_0^2$ by about $2(\Gamma_0/2s)/E_X$. The rule becomes doubtful when this equals $s^2$, that is, below

$$s_c=\left(\frac{\Gamma_0}{E_X}\right)^{1/3}=0.034. \tag{29}$$

By (13) at small $x$, this strip supplies about $s_c/(4/3)=2.6\%$ of the emission. That figure sets the scale of the possible error; it is not a calculated correction.

## What a real well changes

**Ionisation.** In equilibrium the chemical potentials of electron and hole add up to that of the exciton. For Boltzmann gases $n_i=g_im_ikT/2\pi$ times $e^{\mu_i/kT}$, with $\mu_i$ measured from the band minimum. The spin factors cancel, since $2\times2/4=1$, and a fraction $y$ of the pairs is free, with

$$\frac{y^2n_p}{1-y}=\frac{m_em_h}{M}\,\frac{kT}{2\pi}\,e^{-E_b/kT}. \tag{30}$$

In (30) $m_e$ and $m_h$ are the in-plane carrier masses, here 0.07 and 0.18. For a pair density $n_p=10^{10}$ cm$^{-2}$ and a binding energy $E_b=0.009$ eV, $y$ is 0.5% at 10 K, 9% at 20 K and 25% at 30 K. If free pairs do not emit and exchange rapidly with excitons, the whole population decays at the momentary rate $(1-y)/\tau$. At this density the corresponding lifetime $\tau/(1-y)$ exceeds $\tau$ by 10% at 20 K and by about a third at 30 K, so the curve bends upward from the straight line. As the pairs recombine and their density falls, $y$ grows: the decay slows down and is not a single exponential.

**Smaller effects at 20 K.** Bose statistics raises the occupation at $K=0$ by 1.4%, and that of the rest of the cone by slightly less. A dark state lying $1.0\times10^{-4}$ eV below the bright one lowers the bright share from 0.500 to 0.485. The finite thickness lowers $\Gamma_0$ by 0.3%. For a light-hole splitting of 0.010 eV, the Boltzmann factor of that level is 0.3%. Outside the cone the coupling to light causes no decay but shifts the levels: for a thin sheet L rises by $\Gamma_0\kappa/2k_0$ and T falls by $\Gamma_0k_0/2\kappa$, with $\kappa^2=K^2-k_0^2$. This changes the denominator of (12) and shortens the lifetime by about 1%. Excited exciton levels are left out of both (12) and (30). In such a well the 2s and 2p levels are bound by only 1.5 to 2 meV, and together their Boltzmann weight relative to 1s is 4 to 5% at 20 K and 16 to 19% at 30 K. Like ionisation, they draw population away from the emitting 1s states.

**Comparison with GaAs wells.** The chosen index, masses and binding energy are typical of such wells, though rough. An effective-mass solution for a 10 nm well with these masses gives a binding energy near 9 meV but a $|\varphi(0)|^2$ equivalent to $a\approx13$ nm, which would raise $\tau_0$ and the slope by 15 to 20%. A lifetime of a few hundred picoseconds at 20 K is of a plausible size for good samples, but the assumption of an ideal plane is severe. With infinite barriers and growth-axis masses 0.07 and 0.35, the confinement energy rises by $3.8\times10^{-3}$ eV when the width shrinks by one monolayer of 0.28 nm. This is more than twice $kT=1.7\times10^{-3}$ eV at 20 K. Finite barriers of typical AlGaAs height reduce the step by half or somewhat more, to roughly $kT$ at 20 K. Wider islands can therefore still trap part of the excitons, and more of them at lower temperature. A trapped exciton has no definite $\mathbf K$, and neither (11) nor (18) applies to it; the present model cannot say how far the lifetime then moves.

**Light-emitting diodes.** At 300 K, $kT$ is about 0.026 eV, nearly three times the binding energy used here. Most pairs in such a well are then free at this density, and (18) should not be extrapolated to a room-temperature GaAs diode. Where the law does hold, it has a direct consequence for efficiency. If a nonradiative process with lifetime $\tau_{nr}$ competes, the radiative fraction is

$$\eta=\frac{1/\tau}{1/\tau+1/\tau_{nr}}=\frac1{1+\tau/\tau_{nr}}. \tag{31}$$

With $\tau_{nr}$ held fixed, warming lowers $\eta$ even though the dipole of each exciton is unchanged: a smaller share of the excitons is able to emit. The numerical output below lists the inputs and results at higher precision.

## Values computed for the example and the checks

```
INPUTS (round model values, GaAs/AlGaAs regime, rough)
exciton photon energy: 1.55 eV
refractive index: 3.6
electron, hole in-plane mass: 0.07, 0.18 m_e
exciton mass M: 0.25 m_e; internal states g: 4
interband dipole length d: 0.6 nm
exciton radius a: 12.0 nm; well width: 10.0 nm
binding energy: 0.009 eV
pair density: 1.0e+10 cm^-2
refill width and Gaussian sigma: 1.0e-04 eV
bright-dark splitting: 1.0e-04 eV
light-hole splitting: 0.010 eV
monolayer: 0.28 nm
growth-axis masses e, h: 0.07, 0.35 m_e
MAIN RESULTS
light-cone radius k0: 0.02828 nm^-1
D^2 = d^2 |phi(0)|^2: 1.5915e-03 (atomic units)
cone-edge energy E1: 1.2186e-04 eV
E1/k_B: 1.414 K
hbar Gamma0: 6.2838e-05 eV
tau0: 10.475 ps
cold-limit lifetime g tau0/2: 20.95 ps
linear slope: 11.110 ps/K
temperature offset 0.6 E1/k_B: 0.849 K
T=5 K: cone share 0.2464, tau 65.6 ps, linear 55.6 ps, ionised 1.96e-05
T=10 K: cone share 0.1319, tau 120.8 ps, linear 111.1 ps, ionised 5.13e-03
T=20 K: cone share 0.0683, tau 231.8 ps, linear 222.2 ps, ionised 9.42e-02
T=30 K: cone share 0.0460, tau 342.8 ps, linear 333.3 ps, ionised 2.51e-01
tau at 20 K: 0.2318 ns
d ln tau/d ln T at 20 K: 0.9581
largest lattice-sum deviation: 1.1e-04
share power of T, well: -0.9996; wire: -0.4998
NEGLECTED EFFECTS at 20 K
thermal energy kT: 1.7235e-03 eV
refill rate / Gamma0: 1.591
lifetime factor from finite refill: 2.087
relative rate change from broadening: 2.2e-04
Bose factor on cone occupation: 1.0140
bright share (0.5 in model): 0.4855
light-hole Boltzmann factor: 3.02e-03
thickness factor on Gamma0: 0.9974
cone-edge strip kz/k0 below: 0.0344
share of emission from that strip: 0.0258
monolayer energy step, infinite barriers: 3.7674e-03 eV
```
